# Does constant passive-film thickness mean zero ionic current?: a numerical check

```python
# Result under test: a passive film of constant thickness L carries the ionic
# current density i = z F J, where J is the molar rate of oxide dissolution.
# Film equation: dL/dt = (Vm/(z F)) i(L) - v, with v = Vm J and
# i(L) = 2 i0 sinh(beta V/L), beta = q a/(kB T).
# z: metal charge number; Vm: oxide volume per mole of metal; V: film voltage;
# q: charge of the hopping ion; a: half its jump length; i0: hopping prefactor.
# Steady thickness: beta V/asinh(z F J/(2 i0)). Lengths in the film are in nm,
# all other quantities in SI units until they are printed.
import math
import random
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad, cumulative_trapezoid, trapezoid
from scipy.optimize import brentq

e, kB, h, hbar = const.e, const.k, const.h, const.hbar
F = const.e * const.N_A
T = 298.15
z = 3
Vm = 15e-6             # m^3 per mole of metal in the oxide
Vm_metal = 7.1e-6      # m^3 per mole of metal, rough value for iron
J = 2.5e-7             # mol m^-2 s^-1
i0 = 1e-5              # A m^-2
ion_charge = 2         # oxygen ions
half_jump = 0.2        # nm
V1, V2 = 1.2, 1.5      # film voltage before and after the step
barrier_eV = 0.9       # zero-field hopping barrier
eps_r = 12.0           # rough relative permittivity

beta = ion_charge * e * half_jump / (kB * T)      # nm/V
v = Vm * J * 1e9                                # nm/s
i_ss = z * F * J                                # A/m^2


def current(L, V):
    return 2 * i0 * np.sinh(beta * V / L)


def growth(L, V):
    return Vm / (z * F) * current(L, V) * 1e9


def steady_thickness(V, i_needed):
    return beta * V / math.asinh(i_needed / (2 * i0))


def evolve(L_start, V, loss, times):
    sol = solve_ivp(lambda t, y: [growth(y[0], V) - loss],
                    (0, times[-1]), [L_start], method="LSODA",
                    t_eval=times, rtol=1e-10, atol=1e-12)
    assert sol.success
    return sol.y[0]


L1, L2 = steady_thickness(V1, i_ss), steady_thickness(V2, i_ss)
u = beta * V2 / L2

# Films that start too thin or too thick reach the predicted steady state.
for V, L_pred in ((V1, L1), (V2, L2)):
    for factor in (0.6, 1.6):
        L_end = evolve(factor * L_pred, V, v, [0, 6000])[-1]
        assert abs(L_end / L_pred - 1) < 1e-6
        assert abs(current(L_end, V) / i_ss - 1) < 1e-5

# A small deviation must fall to 1/e after the predicted relaxation time.
tau = L2**2 * math.tanh(u) / (v * beta * V2)
shift = 1e-4 * L2
left = evolve(L2 + shift, V2, v, [0, tau])[-1] - L2
assert abs(left / shift * math.e - 1) < 5e-3

# Voltage step: the charge above the steady level equals the charge of new oxide.
times = np.concatenate(([0.0], np.geomspace(1e-3, 4000, 6000)))
L_t = evolve(L1, V2, v, times)
i_t = current(L_t, V2)
extra_charge = trapezoid(i_t - i_ss, times)
oxide_charge = z * F * (L2 - L1) * 1e-9 / Vm
assert abs(extra_charge / oxide_charge - 1) < 1e-3

# Without dissolution the film goes on growing; the separated equation gives
# the elapsed time by quadrature.
hour, day = 3600.0, 86400.0
_, L_hour, L_day = evolve(L2, V2, 0.0, [0, hour, day])
t_check = quad(lambda L: 1 / growth(L, V2), L2, L_day, limit=200)[0]
assert abs(t_check / day - 1) < 1e-5
assert L_day > L_hour > L2 and current(L_day, V2) > 0


# Hopping law against diffusion over a tilted sawtooth potential.
def drift_speed(tilt, barrier):
    n = 4000
    x = np.linspace(0, 2, 2 * n + 1)
    U = barrier * (1 - np.abs(2 * (x % 1.0) - 1)) - 2 * tilt * x
    up = cumulative_trapezoid(np.exp(U), x, initial=0)
    inner = up[n:] - up[:n + 1]
    total = trapezoid(np.exp(-U[:n + 1]) * inner, x[:n + 1])
    return -math.expm1(-2 * tilt) / total


W = barrier_eV * e / (kB * T)
weak = 0.01
gain = drift_speed(u, W) / drift_speed(weak, W)
hop_ratio = gain / (math.sinh(u) / math.sinh(weak))
# The sinh law omits the change of well and peak widths with the field,
# which for this landscape is the factor (1-(u/W)^2)^2.
assert abs(math.log(hop_ratio)) < 0.15
assert abs(hop_ratio / (1 - (u / W)**2)**2 - 1) < 0.01


# Random ion events. Inner oxide forms by anion transport, outer oxide by cation
# transport; some cations may be ejected; dissolution removes the outermost slab.
def count_events(anion_share, ejected_share, seed):
    rng = random.Random(seed)
    slab = 2e-4
    k = v / slab
    L_pred = steady_thickness(V2, i_ss / (1 - ejected_share))
    n = n_start = old = round(L_pred / slab)
    outer = oxidized = 0
    t = thickness_time = 0.0
    t_gone = None
    pre = 2 * i0 * Vm / (z * F) * 1e9 / slab
    arg = beta * V2 / slab
    while t < 3 * n_start / k:
        r = pre * math.sinh(arg / n)
        dt = rng.expovariate(k + r)
        t += dt
        thickness_time += n * dt
        pick = rng.random() * (k + r)
        if pick < k:
            n -= 1
            if outer > 0:
                outer -= 1
            elif old > 0:
                old -= 1
                if old == 0:
                    t_gone = t
        else:
            oxidized += 1
            share = (pick - k) / r
            if share < anion_share:
                n += 1
            elif share >= anion_share + ejected_share:
                n += 1
                outer += 1
    i_mean = z * F * oxidized * slab * 1e-9 / (Vm * t)
    L_mean = thickness_time / t * slab
    # tolerances cover the random scatter of about 1e4 to 1e5 events
    assert abs(i_mean * (1 - ejected_share) / i_ss - 1) < 0.025
    assert abs(L_mean / L_pred - 1) < 0.01
    if anion_share > 0:
        t_pred = L_pred * (1 - ejected_share) / (anion_share * v)
        assert t_gone is not None and abs(t_gone / t_pred - 1) < 0.05
    else:
        assert old / n_start > 0.97
    return i_mean, L_mean, t_gone, old / n_start


anion_run = count_events(1.0, 0.0, 11)
cation_run = count_events(0.0, 0.0, 12)
mixed_run = count_events(0.6, 0.2, 13)

# Sizes of neglected effects.
E2 = V2 / L2 * 1e9
E_peak = V2 / L1 * 1e9
eps = eps_r * const.epsilon_0
fixed_density = 1e26                            # m^-3, rough
slope = e * fixed_density / eps
field_change = slope * L2 * 1e-9
# thickness if the field at the inner interface must keep its steady value
L_charged = (math.sqrt(E2**2 + 2 * slope * V2) - E2) / slope * 1e9


# Rough estimate with the free-electron mass. For barriers above e*V2 electrons
# tunnel directly, and the triangular-barrier prefactor used here then makes the
# current too low, so the barrier found for a given leakage is too low as well.
def tunnel_current(phi):
    p = phi * e
    rest = max(p - e * V2, 0.0)
    power = 4 * math.sqrt(2 * const.m_e) / (3 * hbar * e * E2)
    return (e**3 * E2**2 / (8 * math.pi * h * p)
            * math.exp(-power * (p**1.5 - rest**1.5)))


phi_one_percent = brentq(lambda p: math.log(tunnel_current(p) / (0.01 * i_ss)),
                         0.5, 5.0)
pressure = 0.5 * eps * E_peak**2
film_capacitance = eps / (L1 * 1e-9)
heating = i_t[0] * V2 * 0.5e-3 / 0.6            # 0.5 mm water, 0.6 W/(m K)
T_hot = T + 10
i0_hot = i0 * math.exp(barrier_eV * e / kB * (1 / T - 1 / T_hot))
L_hot = beta * T / T_hot * V2 / math.asinh(i_ss / (2 * i0_hot))
breakdown = 1e9                                 # V/m, rough scale


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Temperature", T, "K", 5)
show("Metal charge number z", z)
show("Oxide volume per mole of metal", Vm * 1e6, "cm3/mol")
show("Metal molar volume (rough)", Vm_metal * 1e6, "cm3/mol")
show("Dissolution rate J", J * 1e-4, "mol/(cm2 s)")
show("Hopping prefactor i0", i0 * 1e5, "nA/cm2")
show("Hopping ion charge number", ion_charge)
show("Half jump length", half_jump, "nm")
show("Field coefficient beta", beta, "nm/V")
show("Film voltage before, after step", V1, "V (before)")
show("Film voltage after step", V2, "V")
show("Dissolution speed v", v, "nm/s")
show("Steady ionic current", i_ss * 100, "uA/cm2")
show("Steady beta*V/L", u)
show("Steady field", E2 * 1e-8, "MV/cm")
show("Steady thickness before step", L1, "nm")
show("Steady thickness after step", L2, "nm")
show("Relaxation time after step", tau, "s", 3)
show("Current just after step", i_t[0] * 100, "uA/cm2")
for t_show in (10, 100, 600):
    L_show = np.interp(t_show, times, L_t)
    show(f"Thickness {t_show} s after step", L_show, "nm")
    show(f"Current {t_show} s after step", current(L_show, V2) * 100, "uA/cm2")
show("Charge above steady level", extra_charge * 100, "uC/cm2")
show("Charge of added oxide", oxide_charge * 100, "uC/cm2")
show("Film loss time at zero ionic current", L2 / v, "s")
show("Steady charge passed in 1 h", i_ss * hour * 100, "uC/cm2")
show("Charge stored as oxide", z * F * L2 * 1e-7 / Vm, "uC/cm2")
show("Metal recession", J * Vm_metal * const.year * 1e6, "um/year", 3)
show("No dissolution: thickness at 1 h", L_hour, "nm")
show("No dissolution: thickness at 1 day", L_day, "nm")
show("No dissolution: current at 1 day", current(L_day, V2) * 1e5, "nA/cm2")
show("Thickness if J doubles", steady_thickness(V2, 2 * i_ss), "nm")
show("Anion event run: current", anion_run[0] * 100, "uA/cm2", 3)
show("Anion event run: renewal time", anion_run[2], "s", 3)
show("Cation event run: current", cation_run[0] * 100, "uA/cm2", 3)
show("Cation event run: old film kept (loss set by slab size)", cation_run[3] * 100, "%", 3)
show("Mixed run (60% anion, 20% ejected): current",
     mixed_run[0] * 100, "uA/cm2", 3)
show("Mixed run: renewal time", mixed_run[2], "s", 3)
show("Hopping barrier", barrier_eV, "eV")
show("Sawtooth hopping / sinh law", hop_ratio, "", 3)
show("Relative permittivity (rough)", eps_r)
show("Fixed charge density (rough)", fixed_density * 1e-6, "cm-3")
show("Field change from fixed charge", field_change * 1e-8, "MV/cm", 3)
show("Thickness with fixed charge, inner control", L_charged, "nm", 3)
show("Barrier for 1% tunnelling, triangular prefactor (underestimate)", phi_one_percent, "eV", 3)
show("Peak field after step", E_peak * 1e-8, "MV/cm", 3)
show("Peak field / rough breakdown field", E_peak / breakdown, "", 3)
show("Field pressure at peak", pressure * 1e-6, "MPa", 3)
show("Capacitive charge of step", film_capacitance * (V2 - V1) * 100,
     "uC/cm2", 3)
show("Heating at peak current", heating, "K", 2)
show("Thickness at +10 K, same J", L_hot, "nm", 3)
print("success")
```

Running it gives:

```
Temperature: 298.15 K
Metal charge number z: 3
Oxide volume per mole of metal: 15 cm3/mol
Metal molar volume (rough): 7.1 cm3/mol
Dissolution rate J: 2.5e-11 mol/(cm2 s)
Hopping prefactor i0: 1 nA/cm2
Hopping ion charge number: 2
Half jump length: 0.2 nm
Field coefficient beta: 15.57 nm/V
Film voltage before, after step: 1.2 V (before)
Film voltage after step: 1.5 V
Dissolution speed v: 0.00375 nm/s
Steady ionic current: 7.236 uA/cm2
Steady beta*V/L: 8.887
Steady field: 5.708 MV/cm
Steady thickness before step: 2.102 nm
Steady thickness after step: 2.628 nm
Relaxation time after step: 78.9 s
Current just after step: 66.74 uA/cm2
Thickness 10 s after step: 2.278 nm
Current 10 s after step: 28.31 uA/cm2
Thickness 100 s after step: 2.562 nm
Current 100 s after step: 9.097 uA/cm2
Thickness 600 s after step: 2.628 nm
Current 600 s after step: 7.239 uA/cm2
Charge above steady level: 1014 uC/cm2
Charge of added oxide: 1014 uC/cm2
Film loss time at zero ionic current: 700.7 s
Steady charge passed in 1 h: 2.605e+04 uC/cm2
Charge stored as oxide: 5071 uC/cm2
Metal recession: 56 um/year
No dissolution: thickness at 1 h: 4.117 nm
No dissolution: thickness at 1 day: 6.864 nm
No dissolution: current at 1 day: 30 nA/cm2
Thickness if J doubles: 2.438 nm
Anion event run: current: 7.22 uA/cm2
Anion event run: renewal time: 698 s
Cation event run: current: 7.25 uA/cm2
Cation event run: old film kept (loss set by slab size): 99.3 %
Mixed run (60% anion, 20% ejected): current: 9.13 uA/cm2
Mixed run: renewal time: 905 s
Hopping barrier: 0.9 eV
Sawtooth hopping / sinh law: 0.875
Relative permittivity (rough): 12
Fixed charge density (rough): 1e+20 cm-3
Field change from fixed charge: 3.96 MV/cm
Thickness with fixed charge, inner control: 2.06 nm
Barrier for 1% tunnelling, triangular prefactor (underestimate): 2.31 eV
Peak field after step: 7.14 MV/cm
Peak field / rough breakdown field: 0.714
Field pressure at peak: 27 MPa
Capacitive charge of step: 1.52 uC/cm2
Heating at peak current: 0.00083 K
Thickness at +10 K, same J: 2.92 nm
success
```
